# The Marcus peak field of polaron hopping in hafnium-oxide-like films: test program

```python
"""Field at which the forward Marcus rate of a small polaron is largest.

Result under test: F_peak = lambda / (q a), for the nonadiabatic rate
  k = (2 pi/hbar) J^2 exp(-(lambda - q F a)^2/(4 lambda kT)) / sqrt(4 pi lambda kT)
lambda: reorganization energy (eV)    a: hop length (nm)
J: electronic coupling (eV)           F: macroscopic field (MV/cm)
drive = q F a: energy gained in a forward hop (eV)
Material parameters are rough model values for a hafnium-oxide-like film.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize_scalar
from scipy.special import ive

HBAR = const.hbar / const.e            # eV s
KB = const.k / const.e                 # eV/K
VNM = 0.1                              # V/nm in one MV/cm

lam, hop, coupling, phonon = 0.8, 0.3, 0.01, 0.05
temp, hot = 300.0, 400.0
breakdown, generous = 5.0, 10.0        # MV/cm, rough
kT = KB * temp
golden = 2 * np.pi * coupling**2 / HBAR


def marcus(drive, kt=kT):
    """Closed-form forward rate in 1/s."""
    return (golden * np.exp(-(lam - drive)**2 / (4 * lam * kt))
            / np.sqrt(4 * np.pi * lam * kt))


x = np.linspace(-1.5, 1.5, 15001)      # scaled lattice coordinate


def rate_quadrature(drive, kt=kT):
    """Golden rule averaged over thermal lattice configurations."""
    start = lam * x**2
    end = lam * (x - 1)**2 - drive
    boltz = np.exp(-start / kt)
    width = 0.004                      # eV, narrow energy-conserving function
    delta = np.exp(-(end - start)**2 / (2 * width**2))
    delta /= width * np.sqrt(2 * np.pi)
    return golden * np.sum(boltz * delta) / np.sum(boltz)


def peak_field(length=hop, offset=0.0, kt=kT, net=False):
    """Numerical maximum of the quadrature rate over the field."""
    def negative(field):
        drive = field * VNM * length + offset
        value = rate_quadrature(drive, kt)
        if net:
            value -= rate_quadrature(-drive, kt)
        return -value / golden
    top = 1.6 / (VNM * length)
    return minimize_scalar(negative, bounds=(0, top), method="bounded",
                           options={"xatol": 1e-6}).x


# Classical rate, its maximum and the reverse hop
drive_bd = breakdown * VNM * hop
for drive in (0.0, drive_bd, 0.4, 0.8, 1.2):
    assert abs(rate_quadrature(drive) / marcus(drive) - 1) < 0.01
peak_formula = lam / (hop * VNM)
peak_num = peak_field()
peak_net = peak_field(net=True)
peak_hot = peak_field(kt=KB * hot)
for value in (peak_num, peak_net, peak_hot):
    assert abs(value - peak_formula) < 0.01
back_ratio = rate_quadrature(-drive_bd) / rate_quadrature(drive_bd)
assert abs(back_ratio / np.exp(-drive_bd / kT) - 1) < 0.01
gain = marcus(drive_bd) / marcus(0.0)
gain_linear = np.exp(drive_bd / (2 * kT))
gain_curve = np.exp(-drive_bd**2 / (4 * lam * kT))
gain_num = rate_quadrature(drive_bd) / rate_quadrature(0.0)
assert abs(gain_num / (gain_linear * gain_curve) - 1) < 0.01

# Geometry and site-energy offset, each found by numerical maximization
peak_oblique = peak_field(length=hop * np.cos(np.pi / 6))
peak_second = peak_field(length=2 * hop)
site_offset = 0.1
peak_downhill = peak_field(offset=site_offset)
assert abs(peak_downhill - (lam - site_offset) / (hop * VNM)) < 0.01
hop_needed = lam / (breakdown * VNM)
lam_needed = breakdown * VNM * hop
assert abs(peak_field(length=hop_needed) - breakdown) < 0.01


def franck_condon(quantum, steps, size=900, levels=60):
    """Thermal overlap weights from a diagonalized displaced oscillator."""
    huang = lam / quantum
    n = np.arange(size)
    side = np.sqrt(huang * n[1:])
    vectors = eigh_tridiagonal(n + huang, side)[1]
    m = np.arange(levels)
    pop = np.exp(-m * quantum / kT)
    pop /= pop.sum()
    return np.array([np.sum(pop * vectors[m, m + p]**2) for p in steps])


def envelope(p, quantum=phonon):
    """Smooth continuation of the thermal weights to real p."""
    huang = lam / quantum
    occ = 1 / np.expm1(quantum / kT)
    arg = 2 * huang * np.sqrt(occ * (occ + 1))
    power = arg - huang * (2 * occ + 1) + p * quantum / (2 * kT)
    return np.exp(power) * ive(p, arg)


# Quantum lattice: classical limit, envelope, shift of the maximum
errors = []
for quantum in (0.02, 0.01):
    drives = np.array([0.4, 0.8, 1.2])
    steps = np.rint(drives / quantum).astype(int)
    rates = golden * franck_condon(quantum, steps) / quantum
    errors.append(np.max(np.abs(rates / marcus(drives) - 1)))
assert errors[1] < 0.05 and errors[1] < errors[0]
steps = np.array([0, 3, 16])
weights = franck_condon(phonon, steps)
assert np.allclose(weights, envelope(steps), rtol=1e-6, atol=0)
p_best = minimize_scalar(lambda p: -envelope(p), bounds=(5, 30),
                         method="bounded", options={"xatol": 1e-8}).x
shift_num = p_best * phonon - lam
shift_cumulant = -phonon / 2 * np.tanh(phonon / (2 * kT))
assert abs(shift_num / shift_cumulant - 1) < 0.1
peak_quantum = p_best * phonon / (hop * VNM)
quantum_zero = golden * weights[0] / phonon / marcus(0.0)
step_bd = int(round(drive_bd / phonon))
assert abs(step_bd * phonon - drive_bd) < 1e-12
weight_bd = franck_condon(phonon, [step_bd])[0]
quantum_bd = golden * weight_bd / phonon / marcus(drive_bd)


# Adiabatic lower surface: drive at which the forward barrier vanishes
def fold_drive(j):
    return (lam**(2 / 3) - (2 * j)**(2 / 3))**1.5


def count_minima(drive, j):
    u1, u2 = lam * x**2, lam * (x - 1)**2 - drive
    lower = (u1 + u2) / 2 - np.sqrt((u1 - u2)**2 / 4 + j**2)
    slope = np.diff(lower)
    return int(np.sum((slope[:-1] < 0) & (slope[1:] >= 0)))


strong = 0.1
for j in (coupling, strong):
    assert count_minima(0.98 * fold_drive(j), j) == 2
    assert count_minima(1.02 * fold_drive(j), j) == 1
fold_weak = fold_drive(coupling) / (hop * VNM)
fold_strong = fold_drive(strong) / (hop * VNM)
attempt = phonon / (2 * np.pi * HBAR)
adiabaticity = marcus(lam) / attempt

# Field ionization into a wide band, free-electron mass, depth = lambda
kappa = np.sqrt(2 * const.m_e * const.e) / const.hbar * 1e-9


def wkb_exponent(field):
    return 4 * kappa * lam**1.5 / (3 * field * VNM)


for field in (breakdown, peak_formula):
    slope = field * VNM
    action = quad(lambda s: 2 * kappa * np.sqrt(max(lam - slope * s, 0.0)),
                  0, lam / slope)[0]
    assert abs(action / wkb_exponent(field) - 1) < 1e-5

# The claim itself, and its survival under the sized corrections
assert round(peak_num) == 27
assert peak_num > generous > breakdown
assert min(peak_quantum, peak_second, peak_downhill, fold_strong) > breakdown

print(f"hop length: {hop:.2f} nm")
print(f"reorganization energy: {lam:.2f} eV")
print(f"electronic coupling (rough): {coupling:.3f} eV")
print(f"phonon energy (rough): {phonon:.3f} eV")
print(f"temperature: {temp:.0f} K")
print(f"thermal energy kT: {kT:.5f} eV")
print(f"breakdown field (rough): {breakdown:.1f} MV/cm")
print(f"generous breakdown field (rough): {generous:.1f} MV/cm")
print(f"peak field, formula: {peak_formula:.2f} MV/cm")
print(f"peak field, numerical: {peak_num:.2f} MV/cm")
print(f"peak field of net rate: {peak_net:.2f} MV/cm")
print(f"peak field at {hot:.0f} K: {peak_hot:.2f} MV/cm")
print(f"peak / breakdown: {peak_formula / breakdown:.2f}")
print(f"peak / generous breakdown: {peak_formula / generous:.2f}")
sigma = np.sqrt(2 * lam * kT)
print(f"peak standard deviation, energy: {sigma:.3f} eV")
print(f"peak standard deviation, field: {sigma / (hop * VNM):.2f} MV/cm")
print(f"energy gain per hop at breakdown: {drive_bd:.3f} eV")
print(f"barrier at zero field: {lam / 4:.3f} eV")
print(f"barrier at breakdown: {(lam - drive_bd)**2 / (4 * lam):.3f} eV")
print(f"rate at zero field: {marcus(0.0):.2e} 1/s")
print(f"rate at breakdown: {marcus(drive_bd):.2e} 1/s")
print(f"rate at peak: {marcus(lam):.2e} 1/s")
print(f"rate at peak, {hot:.0f} K: {marcus(lam, KB * hot):.2e} 1/s")
print(f"rate gain, zero field to breakdown: {gain:.1f}")
print(f"  exponential field factor: {gain_linear:.1f}")
print(f"  Marcus curvature factor: {gain_curve:.3f}")
print(f"reverse/forward at breakdown: {back_ratio:.2e}")
print(f"reverse/forward at peak: {np.exp(-lam / kT):.1e}")
print(f"hop length for peak at breakdown: {hop_needed:.2f} nm")
print(f"lambda for peak at breakdown: {lam_needed:.2f} eV")
print(f"peak, hop 30 degrees off field: {peak_oblique:.2f} MV/cm")
print(f"peak, hop of {2 * hop:.1f} nm, same lambda: {peak_second:.2f} MV/cm")
print(f"peak, {site_offset:.1f} eV downhill site: {peak_downhill:.2f} MV/cm")
print(f"quantum error vs Marcus, 0.02 eV phonon: {100 * errors[0]:.1f} %")
print(f"quantum error vs Marcus, 0.01 eV phonon: {100 * errors[1]:.1f} %")
print(f"quantum peak shift, numerical: {shift_num:.4f} eV")
print(f"quantum peak shift, cumulant: {shift_cumulant:.4f} eV")
print(f"peak field with quantum phonons: {peak_quantum:.2f} MV/cm")
print(f"quantum/classical rate, zero field: {quantum_zero:.2f}")
print(f"quantum/classical rate, breakdown: {quantum_bd:.2f}")
print(f"phonon frequency: {attempt:.2e} 1/s")
print(f"peak rate / phonon frequency: {adiabaticity:.3f}")
print(f"barrier vanishes, J={coupling:.2f} eV: {fold_weak:.1f} MV/cm")
print(f"barrier vanishes, J={strong:.2f} eV: {fold_strong:.1f} MV/cm")
for name, field in (("breakdown", breakdown), ("peak", peak_formula)):
    power = wkb_exponent(field)
    print(f"WKB exponent at {name}: {power:.2f}")
    print(f"band transmission at {name}: {np.exp(-power):.1e}")
print("checks complete")
```

Running it gives:

```
hop length: 0.30 nm
reorganization energy: 0.80 eV
electronic coupling (rough): 0.010 eV
phonon energy (rough): 0.050 eV
temperature: 300 K
thermal energy kT: 0.02585 eV
breakdown field (rough): 5.0 MV/cm
generous breakdown field (rough): 10.0 MV/cm
peak field, formula: 26.67 MV/cm
peak field, numerical: 26.67 MV/cm
peak field of net rate: 26.67 MV/cm
peak field at 400 K: 26.67 MV/cm
peak / breakdown: 5.33
peak / generous breakdown: 2.67
peak standard deviation, energy: 0.203 eV
peak standard deviation, field: 6.78 MV/cm
energy gain per hop at breakdown: 0.150 eV
barrier at zero field: 0.200 eV
barrier at breakdown: 0.132 eV
rate at zero field: 8.18e+08 1/s
rate at breakdown: 1.13e+10 1/s
rate at peak: 1.87e+12 1/s
rate at peak, 400 K: 1.62e+12 1/s
rate gain, zero field to breakdown: 13.9
  exponential field factor: 18.2
  Marcus curvature factor: 0.762
reverse/forward at breakdown: 3.03e-03
reverse/forward at peak: 3.6e-14
hop length for peak at breakdown: 1.60 nm
lambda for peak at breakdown: 0.15 eV
peak, hop 30 degrees off field: 30.79 MV/cm
peak, hop of 0.6 nm, same lambda: 13.33 MV/cm
peak, 0.1 eV downhill site: 23.33 MV/cm
quantum error vs Marcus, 0.02 eV phonon: 7.5 %
quantum error vs Marcus, 0.01 eV phonon: 2.0 %
quantum peak shift, numerical: -0.0190 eV
quantum peak shift, cumulant: -0.0187 eV
peak field with quantum phonons: 26.03 MV/cm
quantum/classical rate, zero field: 1.89
quantum/classical rate, breakdown: 1.79
phonon frequency: 1.21e+13 1/s
peak rate / phonon frequency: 0.155
barrier vanishes, J=0.01 eV: 23.3 MV/cm
barrier vanishes, J=0.10 eV: 12.5 MV/cm
WKB exponent at breakdown: 9.78
band transmission at breakdown: 5.7e-05
WKB exponent at peak: 1.83
band transmission at peak: 1.6e-01
checks complete
```
